# Why indium is a deeper acceptor than boron in silicon

**Q.** My boron-doped silicon has an acceptor depth of roughly 45 meV, my indium-doped silicon roughly 160 meV. Both atoms have three valence electrons. What does the hydrogenic model say about the difference?

**A.** That there should be none. Count hole energies from the valence-band edge, so that a bound hole has $E<0$ and depth $-E$. Each ionized acceptor is one negative charge in the same crystal. With a scalar hole mass $m$ and dielectric constant $\varepsilon$, the radial function $u(r)=r\psi(r)$ of an s state obeys

$$-\frac{\hbar^2}{2m}u''-\frac{e^2}{4\pi\varepsilon_0\varepsilon r}\,u=Eu .$$

Try $u=re^{-r/a}$, for which $u''=(-2/a+r/a^2)e^{-r/a}$. After division by $e^{-r/a}$ the equation reads

$$\frac{\hbar^2}{ma}-\frac{\hbar^2 r}{2ma^2}-\frac{e^2}{4\pi\varepsilon_0\varepsilon}=Er .$$

The constant terms must cancel, and so must the terms in $r$:

$$a=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{me^2},\qquad E=-\frac{\hbar^2}{2ma^2}=-\frac{e^2}{8\pi\varepsilon_0\varepsilon a}.$$

Compared with hydrogen, the depth is $\mathrm{Ry}\,(m/m_0)/\varepsilon^2$, where Ry is the Rydberg energy and $m_0$ the free-electron mass. Nothing in it refers to the dopant. I therefore use boron to fix the mass. With its depth $E_B=45$ meV and the rough value $\varepsilon=12$,

$$\frac{m}{m_0}=\frac{\varepsilon^2E_B}{\mathrm{Ry}}=\frac{144\times45}{13605.7}=0.476,\qquad a=1.333\ \text{nm}.$$

**Q.** The top of the valence band is fourfold degenerate and warped. What right have you to a single mass?

**A.** A limited one. For holes, the Luttinger Hamiltonian is

$$H_L=\frac{\hbar^2}{2m_0}\Big[\big(\gamma_1+\tfrac52\gamma_2\big)k^2-2\gamma_2\sum_i k_i^2J_i^2-2\gamma_3\sum_{i<j}k_ik_j(J_iJ_j+J_jJ_i)\Big],$$

with $J_i$ the spin-3/2 matrices. In an s envelope all directions of $\mathbf k$ are equally likely, so $k_ik_j$ averages to $\delta_{ij}k^2/3$. The $\gamma_3$ term vanishes. Since $\sum_iJ_i^2=\tfrac32\cdot\tfrac52=\tfrac{15}{4}$, the bracket becomes

$$k^2\Big[\gamma_1+\tfrac52\gamma_2-2\gamma_2\cdot\tfrac13\cdot\tfrac{15}{4}\Big]=\gamma_1k^2 ,$$

times the $4\times4$ unit matrix. An s envelope alone thus has the mass $m_0/\gamma_1$. With the rough value $\gamma_1=4.3$ its depth is $13605.7/(4.3\times144)=22.0$ meV.

This is a variational result for the point-charge problem. Admitting d envelopes, which the anisotropic terms couple to the s envelope, can lower the ground level but cannot raise it. In the spherical approximation, with $\gamma_2$ and $\gamma_3$ both replaced by $(2\gamma_2+3\gamma_3)/5$, the d envelopes bring the depth only to about 27 meV. The mass fitted to boron absorbs that lowering and also the larger remainder up to 45 meV, to which boron's own core, the split-off valence band and the errors of the rough inputs contribute. It is a calibration parameter, not a band mass.

The fourfold degeneracy survives a substitutional core. The ground level belongs to $\Gamma_8$, a four-dimensional irreducible representation of the tetrahedral double group, and a perturbation with the symmetry of the site cannot split it. All four states therefore share one energy, and the scalar equation serves as a model for that energy, not for their full wavefunctions.

**Q.** Then what must differ between the two dopants?

**A.** The potential near the atom. Write $H_{\rm In}=H_{\rm B}+W$, where $W$ is the difference of the two hole potentials and the kinetic operator is the same. Let $\psi_{\rm B}$ and $\psi_{\rm In}$ be the normalized ground states. Using $\psi_{\rm In}$ as a trial state for boron gives

$$E({\rm B})\le\langle\psi_{\rm In}|H_{\rm In}-W|\psi_{\rm In}\rangle=E({\rm In})-\langle W\rangle_{\rm In}.$$

Using $\psi_{\rm B}$ as a trial state for indium gives $E({\rm In})\le E({\rm B})+\langle W\rangle_{\rm B}$. Together,

$$\langle W\rangle_{\rm In}\le E({\rm In})-E({\rm B})\le\langle W\rangle_{\rm B}.$$

The middle term is $-115$ meV. Hence $W$ must be attractive on average in indium's own state, by at least 115 meV. The inequality does not say where $W$ acts. Electrostatics suggests the answer: both ions carry the same net charge and have the same screened Coulomb tail, so these tails cancel in $W$ and leave a difference near the atom. Atoms of different size also strain the crystal differently, and that strain falls off only as $1/r^3$. I neglect this tail and place all of $W$ in the core.

**Q.** Why should indium attract a hole more than boron does?

**A.** A hole is a missing electron, and its energy is minus that of the electron removed. Raising the electron level of a site by $U$ therefore lowers the hole's energy there by $U$.

A chain with hopping $t>0$ and one altered site shows the effect. Put $\psi_n=\lambda^{|n|}$ with $|\lambda|<1$. Away from the site the electron energy is $\mathcal E=t(\lambda+1/\lambda)$; at the site it is $\mathcal E=U+2t\lambda$. Equating the two gives $U=t(1/\lambda-\lambda)$, and then

$$\mathcal E^2=t^2\Big[\Big(\frac1\lambda-\lambda\Big)^2+4\Big]=U^2+4t^2 .$$

For $U>0$, $\lambda$ is positive and the state lies above the band top $2t$, where it can hold a hole. For $U<0$, $\lambda$ is negative and the state lies below the band. In one dimension any $U>0$ binds; in three dimensions a short-range site needs a minimum strength. The chain settles the sign, not the size.

For the atoms I take free-atom valence p levels from unrestricted Hartree-Fock in the def2-TZVP basis, with an effective core potential for indium: $-8.67$ eV for B, $-8.19$ eV for Si and $-5.47$ eV for In. Indium lies 2.72 eV above silicon, while boron lies 0.48 eV below it. The energies needed to remove an electron, found from Hartree-Fock total-energy differences, show the same pattern: 8.04, 7.64 and 5.22 eV. A quadruple-zeta basis moves the p levels by up to 0.03 eV. Second-order (MP2) correlation raises the removal energies to about 8.3, 8.1 and 5.5 eV. The order is stable, but the last digits are not.

So an indium site should attract holes relative to a boron site. This supports the sign of $W$ without deriving its strength, because free atoms know nothing of bonds, lattice relaxation or screening by the crystal.

**Q.** Suppose $W$ is a small well. Can I get its depth from first-order perturbation theory?

**A.** Let the well have depth $V$ and radius $c=0.20$ nm, a round atomic size. Measure $r$ in units of $a$ from here on, so that its edge is at $x=c/a=0.150$. Boron's normalized radial function is $u=2re^{-r}$, and the probability of finding its hole inside the well is

$$P_{\rm B}=\int_0^x4r^2e^{-2r}\,dr=1-e^{-2x}(1+2x+2x^2).$$

To check the integral, differentiate the right-hand side: $e^{-2x}[2(1+2x+2x^2)-(2+4x)]=4x^2e^{-2x}$, and both sides vanish at $x=0$. The value is 0.360 percent. First order would then ask for $V=115\ \text{meV}/0.00360\approx32$ eV. A well that strong would reshape the wavefunction completely, so the estimate contradicts its own assumption.

**Q.** How do you find the right depth?

**A.** By solving the radial equation with the well in it. In units of $a$ and $E_B$ we have $\hbar^2/(2ma^2)=E_B$ and $e^2/(4\pi\varepsilon_0\varepsilon a)=2E_B$. Put $v=V/E_B$ and write the level as $-1/\nu^2$:

$$-u''-\frac2r u-v\,\theta(x-r)\,u=-\frac{u}{\nu^2},\qquad \nu=\sqrt{45/160}=0.5303 ,$$

where $\theta$ is 1 inside the well and 0 outside.

Inside, let $k^2=v-1/\nu^2$ and $s=kr$. Dividing the equation by $k^2$ gives

$$\frac{d^2u}{ds^2}+\Big(1+\frac{2}{ks}\Big)u=0 .$$

This is the Coulomb equation with parameter $\eta=-1/k$. The solution that vanishes at the origin is $F_0(\eta,kr)$.

Outside, let $z=2r/\nu$, so that $u''=(4/\nu^2)\,d^2u/dz^2$ and $2/r=4/(\nu z)$. Multiplying the equation by $-\nu^2/4$ gives

$$\frac{d^2u}{dz^2}+\Big(-\frac14+\frac{\nu}{z}\Big)u=0 .$$

The decaying solution is the Whittaker function $W_{\nu,1/2}(z)$. The potential has a finite step at $x$, so $u$ and $u'$ are both continuous there, and

$$k\,\frac{F_0'(-1/k,kx)}{F_0(-1/k,kx)}=\frac2\nu\,\frac{W'_{\nu,1/2}(2x/\nu)}{W_{\nu,1/2}(2x/\nu)} ,$$

each prime denoting the derivative with respect to the function's own last argument. With $\nu$ fixed, the root without a node inside the well gives $V=3.92$ eV. Diagonalizing the same problem on a radial grid returns a depth of 160.01 meV.

**Q.** That is eight times less than first order asked for. Where does the extra binding come from?

**A.** From the hole moving into the well. Differentiate $E=\langle u|H|u\rangle$ with respect to $V$. The terms from the change of $u$ add up to $E\,d\langle u|u\rangle/dV=0$, because $u$ stays normalized. What remains is

$$\frac{dE}{dV}=\Big\langle\frac{\partial H}{\partial V}\Big\rangle=-P(V),\qquad E({\rm In})-E({\rm B})=-\int_0^{V}P(V')\,dV' .$$

First order freezes $P$ at boron's value and yields a gain of $3919\ \text{meV}\times0.00360=14.1$ meV. But $P$ cannot decrease as the well deepens. For each fixed trial state the energy is linear in $V$, and the ground energy is the minimum over all such straight lines. It is therefore a concave function of $V$, so $-dE/dV=P$ does not fall. The solution shows how strongly it rises:

- at $V/4$: depth 49.9 meV, $P=0.68$ percent;
- at $V/2$: depth 60.1 meV, $P=1.57$ percent;
- at $3V/4$: depth 86.5 meV, $P=4.33$ percent;
- at $V$: depth 160.0 meV, $P=11.57$ percent.

The last quarter of the well supplies 73.5 of the 115 meV. Integrating $P$ over the well depth gives 115.01 meV, in agreement with the matched solution. The two variational bounds enclose the gain widely, between 14.1 and 453 meV. Meanwhile the mean radius shrinks from 2.00 to 0.68 nm.

Reversing the sign of the well gives a depth of 38.5 meV, a loss of 6.5 meV. A repulsive core expels the hole and so weakens its own effect, whereas an attractive core strengthens it.

**Q.** Is there a natural scale for when this feedback sets in?

**A.** Yes, the depth at which the well would bind without any Coulomb attraction. At that threshold $E=0$. Outside, $u''=0$, and a solution on the verge of binding is a constant. Inside, $u=\sin qr$, with $r$ now in ordinary units and $q^2=2mV/\hbar^2$. A matching slope requires $\cos qc=0$, first met at $qc=\pi/2$:

$$V_{\rm th}=\frac{\pi^2\hbar^2}{8mc^2}=4.935\ \text{eV}.$$

The fitted well has 79 percent of this strength. By itself it would hold no hole; the Coulomb attraction completes the binding. Far below threshold the core is a small correction to a hydrogenic state. Near threshold the well nearly turns $u$ over at its edge, so $\psi=u/r$ is large in the core, and a modest change of $V$ moves the level a long way.

**Q.** You chose the radius. Does the answer depend on it?

**A.** The depth $V$ does, strongly. For $c=0.15$ nm it is 7.0 eV and for $c=0.25$ nm it is 2.5 eV. The ratio $V/V_{\rm th}$ hardly changes: 0.80, 0.79 and 0.80 for the three radii in increasing order. For radii of atomic size the level thus fixes mainly the product $Vc^2$, about 0.16 eV nm². These radii lie near the minimum of the ratio, which rises to 0.86 at $c=0.05$ nm and to 0.90 at $c=0.5$ nm. The probability in the core ranges from 8 to 15 percent. Neither $V$ nor $P$ should be read as a property of indium, and the resemblance between $V$ and the atomic level differences shows no more than a common order of magnitude.

**Q.** You have fitted one number with one parameter. I could do the same with a heavier mass for indium. What would tell us apart?

**A.** The excited states. A change of mass or screening multiplies every hydrogenic level by the same factor, here $160/45$. The 2p depth would rise from 11.25 to 40.0 meV.

A core acts differently. The 2p function is $u=r^2e^{-r/2}/\sqrt{24}$, and its probability in the core is

$$\int_0^x\frac{r^4e^{-r}}{24}\,dr<\frac{x^5}{120}=6.3\times10^{-7}.$$

Multiplied by 3.92 eV, this bound keeps the first-order gain below 0.0025 meV. The full solution gives a gain of 0.0028 meV, which exceeds the first-order value because the well also draws the p state inward. The 2s state, which does reach the core, deepens from 11.25 to 18.33 meV, and the other two radii change this value by about 0.1 meV.

In absorption from the ground state, the 1s–2p line of the indium model lies at $160-11.25\approx149$ meV with a core, but at $160-40=120$ meV with a heavier mass. Real acceptors have several p-like levels, which this scalar model cannot place. The criterion carries over: if the core is responsible, the spacings between lines ending on p-like levels should be nearly the same for boron and indium, with the whole group displaced by the difference of the ground levels.

**Q.** Does the atomic p level also explain aluminium, at roughly 70 meV?

**A.** Not quantitatively. Aluminium's p level is $-5.92$ eV, 2.75 eV above boron's, against 3.20 eV for indium. If the well depth followed this difference, aluminium would have 0.86 of indium's well. By the list above its depth would then exceed 86.5 meV. A 70 meV level needs a well of 2.45 eV, or 0.62 of indium's. This fraction depends on the radius: it is 0.68 for $c=0.15$ nm and 0.59 for $c=0.25$ nm, and it approaches 0.86 only for cores near 0.05 nm, well below atomic size. For cores of atomic size, the atomic level separates boron from the other two but does not space those two in the right proportion. My conjecture is that the larger size of indium, through bonding and relaxation of the neighbours, supplies part of the rest.

**Q.** Where should I stop trusting the model?

**A.** Inside the core first. Effective-mass theory assumes potentials that vary slowly over a unit cell, and a well of several eV and 0.20 nm does not. There $V$ is an effective parameter that sets the boundary condition for the smooth wavefunction outside. Static screening with $\varepsilon=12$ is also unjustified at such distances.

The mass is a second weak point. It lets boron be purely Coulombic by absorbing everything that deepens boron beyond 22 meV. With the spherical Luttinger operator in its place and the same radius, boron itself needs a well of about 4.8 eV and indium one of about 7.2 eV. Their difference is about 2.5 eV instead of 3.92 eV, and boron's core probability is about 1.3 percent instead of 0.36. The spin-orbit splitting of the valence band is roughly 40 meV. Boron's depth is already comparable with it and indium's is far larger, so the split-off band left out of $H_L$ should take part in both states, and not to the same extent.

These faults affect the fitted strength. The variational inequality is more robust, but it has a limit too. It holds for any kinetic operator built from valence bands alone, the split-off band included, if both dopants share it and the acceptor level is the lowest hole state. A deeper indium level then requires a potential difference that attracts the hole on average. Once the conduction band is included, its states lie below the acceptor level in hole energy. The level is then no longer a minimum, and the two bounds are not guaranteed. The remaining values for all three radii are in the numerical output.

## Calculated quantities

```
boron depth, rough input: 45 meV
indium depth, rough input: 160 meV
aluminium depth, rough input: 70 meV
dielectric constant, rough input: 12
Luttinger gammas, rough: 4.3, 0.34, 1.4
Rydberg energy: 13605.7 meV
s-envelope-only depth: 22.0 meV
calibrated mass: 0.476 m0
boron radius a: 1.333 nm
core radius c: 0.20 nm; x = c/a: 0.1500
nu for indium: 0.5303
fitted indium well depth: 3.919 eV
depth at which well alone binds: 4.935 eV
grid check of indium depth: 160.01 meV
core probability, boron: 0.360 percent
core probability, indium: 11.57 percent
ratio of core probabilities: 32.1
mean radius, boron: 2.000 nm
mean radius, indium: 0.677 nm
needed gain in depth: 115 meV
first-order gain: 14.1 meV
V times indium core probability: 453.3 meV
gain from integral of P: 115.01 meV
at 0.25 V: depth 49.9 meV, P 0.68 percent
at 0.50 V: depth 60.1 meV, P 1.57 percent
at 0.75 V: depth 86.5 meV, P 4.33 percent
at 1.00 V: depth 160.0 meV, P 11.57 percent
depth with repulsive core of same size: 38.5 meV
2s depth, boron model: 11.25 meV
2s depth, with core: 18.33 meV
2p depth, boron model: 11.250 meV
2p gain from core: 0.0028 meV
2p depth if all levels scaled: 40.0 meV
well depth for the aluminium level: 2.448 eV
c = 0.15 nm: V 7.001 eV, P 7.99 percent, 2s 18.43 meV
  well-alone threshold: 8.773 eV
c = 0.25 nm: V 2.525 eV, P 15.35 percent, 2s 18.22 meV
  well-alone threshold: 3.158 eV
atoms: UHF, def2-TZVP (In with its effective core potential)
B: p level -8.67 eV, removal energy 8.04 eV
Al: p level -5.92 eV, removal energy 5.60 eV
Si: p level -8.19 eV, removal energy 7.64 eV
In: p level -5.47 eV, removal energy 5.22 eV
In minus Si p level: 2.72 eV
B minus Si p level: -0.48 eV
In minus Al p level: 0.45 eV
```
